# Symmetry-allowed response tensors from magnetic and spin groups: verification in Python

```python
"""Symmetry-allowed linear-response tensors from magnetic and spin groups.

Result under test: the time-reversal even (eta=+1) and odd (eta=-1) parts of a
response tensor fill exactly the image of P = mean_g eta**theta D(g), with
additional Onsager conditions where output and drive are of the same kind.
g = (W, theta, R): W spin rotation, theta=1 if antiunitary, R lattice operation.
D = R x R (charge current), W x R x R (spin current), W x R (exchange torque).
Outputs: charge current -v, spin current {S,v}/2, torque i[S,H_ex].
Units: hbar = e = m_e = 1. Random models use a dimensionless energy scale.
"""
from itertools import product
import numpy as np
from scipy import constants as const
from scipy.linalg import solve_sylvester
from scipy.spatial.transform import Rotation

rng = np.random.default_rng(7)
PAULI = np.array([[[0, 1], [1, 0]], [[0, -1j], [1j, 0]], [[1, 0], [0, -1]]])
I2, I3, I4 = np.eye(2), np.eye(3), np.eye(4)
KINDS = ("charge", "spin", "torque")


# ---------- groups and projectors ----------
def close_group(generators):
    group = [np.eye(3, dtype=int)]
    for g in group:                      # the list grows until it is closed
        for h in generators:
            p = h @ g
            if not any(np.array_equal(p, q) for q in group):
                group.append(p)
    return group


C4Z = np.array([[0, -1, 0], [1, 0, 0], [0, 0, 1]])
MX = np.diag([-1, 1, 1])
INV = -np.eye(3, dtype=int)
D2 = [np.diag(d) for d in ([1, 1, 1], [1, -1, -1], [-1, 1, -1], [-1, -1, 1])]


def same_sign(r):
    return 1


def dxy_sign(r):
    """+1 if r keeps the two sublattices, -1 if it exchanges them."""
    q = np.array([[0, 1, 0], [1, 0, 0], [0, 0, 0]])
    return int((r @ q @ r.T)[0, 1])


def make_group(parent, sign, axis, spin_group):
    elements = []
    for r in parent:
        own = int(round(np.linalg.det(r))) * r
        for w in (D2 if spin_group else [own]):
            for theta in (0, 1):
                if np.array_equal((-1) ** theta * w @ axis, sign(r) * axis):
                    elements.append((w, theta, r))
    return elements


SWAP = np.zeros((9, 9))
for i, j in product(range(3), repeat=2):
    SWAP[3 * i + j, 3 * j + i] = 1


def projector(group, kind, eta):
    total = 0
    for w, theta, r in group:
        if kind == "charge":
            d = np.kron(r, r)
        elif kind == "spin":
            d = np.kron(w, np.kron(r, r))
        else:
            d = np.kron(w, r)
        total = total + eta ** theta * d
    return total / len(group)


def add_onsager(p, kind, eta, spin_conserved):
    if kind == "charge":
        return p @ (np.eye(9) + eta * SWAP) / 2
    if kind == "spin" and spin_conserved:
        return p @ (np.eye(27) + np.kron(I3, SWAP)) / 2
    return p


def pattern(p, kind):
    names = ["".join(c) for c in product("xyz", repeat=3 if kind == "spin" else 2)]
    seen, words = set(), []
    for i in range(len(p)):
        if i in seen or p[i, i] < 1e-9:
            continue
        orbit = [j for j in range(len(p)) if abs(p[j, i]) > 1e-9]
        seen.update(orbit)
        words.append("=".join(("-" if p[j, i] < 0 else "") + names[j] for j in orbit))
    return ", ".join(words)


# ---------- linear response with relaxation rate gamma ----------
def kubo(ham, outputs, drives, gamma, temp, mu):
    """Parts of the response with Re(A_mn B_nm) and Im(A_mn B_nm)."""
    e, u = np.linalg.eigh(ham)
    ud = u.conj().swapaxes(-1, -2)
    a, b = ud @ outputs @ u, ud @ drives @ u
    w = e[:, :, None] - e[:, None, :]
    x = w / (2 * temp)
    small = np.abs(x) < 1e-6
    sinhc = np.where(small, 1.0, np.sinh(x) / np.where(small, 1.0, x))
    c = np.cosh((e - mu) / (2 * temp))
    # stable form of (f_n - f_m)/(e_n - e_m), valid for degenerate levels
    base = -sinhc / (4 * temp * c[:, :, None] * c[:, None, :]) / (gamma**2 + w**2)
    at = a.swapaxes(-1, -2).reshape(len(a), -1)
    real = (at @ (gamma * base * b).reshape(len(b), -1).T).real / len(ham)
    imag = (at @ (-1j * w * base * b).reshape(len(b), -1).T).real / len(ham)
    return real, imag


def output_operators(vel, spin, h_ex):
    current = [-v for v in vel]
    spin_current = [(s @ v + v @ s) / 2 for s in spin for v in vel]
    torque = [np.broadcast_to(1j * (s @ h_ex - h_ex @ s), vel[0].shape) for s in spin]
    return np.array(current + spin_current + torque)


def responses(ham, vel, spin, h_ex, gamma, temp, mu):
    re, im = kubo(ham, output_operators(vel, spin, h_ex), vel, gamma, temp, mu)
    return {("charge", 1): re[:3].ravel(), ("charge", -1): im[:3].ravel(),
            ("spin", 1): im[3:12].ravel(), ("spin", -1): re[3:12].ravel(),
            ("torque", 1): im[12:].ravel(), ("torque", -1): re[12:].ravel()}


def mesh(n, dim=3):
    q = 2 * np.pi * (np.arange(n) + 0.5) / n - np.pi
    axes = [q] * dim + [np.zeros(1)] * (3 - dim)
    return np.stack(np.meshgrid(*axes, indexing="ij"), -1).reshape(-1, 3)


# ---------- random s+p models with prescribed symmetry ----------
HOPS = np.array(list(product((-1, 0, 1), repeat=3)))
TREV = np.kron(I4, 1j * PAULI[1])
SPIN8 = np.array([np.kron(I4, s / 2) for s in PAULI])
SETTINGS = (0.3, 0.3, 0.1)               # gamma, temperature, chemical potential


def reverse_time(t):
    return TREV @ t.conj() @ TREV.conj().T


def random_hoppings(group):
    t = rng.normal(size=(27, 8, 8)) + 1j * rng.normal(size=(27, 8, 8))
    t = (t + t[::-1].conj().swapaxes(1, 2)) / 2
    total = np.zeros_like(t)
    for w, theta, r in group:
        x, y, z, s = Rotation.from_matrix(w).as_quat()
        half = s * I2 - 1j * (x * PAULI[0] + y * PAULI[1] + z * PAULI[2])
        orbital = np.eye(4)
        orbital[1:, 1:] = r
        u = np.kron(orbital, half)
        target = (HOPS @ r.T + 1) @ np.array([9, 3, 1])
        total[target] += u @ (reverse_time(t) if theta else t) @ u.conj().T
    return total / np.sqrt(np.sum(np.abs(total) ** 2) / 8)


def bloch(t, k):
    phase = np.exp(-1j * k @ HOPS.T)
    ham = np.einsum("kd,dab->kab", phase, t)
    vel = np.array([np.einsum("kd,dab->kab", -1j * HOPS[:, i] * phase, t)
                    for i in range(3)])
    return ham, vel


def random_response(t, k):
    ham, vel = bloch(t, k)
    h_ex = (t[13] - reverse_time(t[13])) / 2
    return responses(ham, vel, SPIN8, h_ex, *SETTINGS)


K_SMALL = mesh(4)
trivial = [(np.eye(3, dtype=int), 0, np.eye(3, dtype=int))]
free = random_hoppings(trivial)

# response formula against the density-matrix equation itself
gamma, temp, mu = SETTINGS
k0 = np.array([[0.37, -0.81, 1.23]])


def density(k):
    e, u = np.linalg.eigh(bloch(free, k)[0][0])
    return (u / (np.exp((e - mu) / temp) + 1)) @ u.conj().T


ham0, vel0 = bloch(free, k0)
ops0 = output_operators(vel0, SPIN8, (free[13] - reverse_time(free[13])) / 2)
formula = sum(kubo(ham0, ops0, vel0, *SETTINGS))
direct = np.zeros((15, 3))
for j in range(3):
    step = 1e-4 * np.eye(3)[j]
    slope = (density(k0 + step) - density(k0 - step)) / 2e-4
    left = gamma / 2 * np.eye(8) + 1j * ham0[0]
    right = gamma / 2 * np.eye(8) - 1j * ham0[0]
    delta = solve_sylvester(left, right, slope)
    direct[:, j] = [np.trace(a[0] @ delta).real for a in ops0]
formula_error = np.max(np.abs(formula - direct))
assert formula_error < 1e-5              # finite-difference error of the slope

# even and odd parts against explicit time reversal of the Hamiltonian
plain, reversed_ = random_response(free, K_SMALL), random_response(reverse_time(free), K_SMALL)
for kind in KINDS:
    full = plain[kind, 1] + plain[kind, -1]
    full_rev = reversed_[kind, 1] + reversed_[kind, -1]
    for eta in (1, -1):
        assert np.allclose((full + eta * full_rev) / 2, plain[kind, eta], atol=1e-10)

# Onsager relation between direct and inverse spin-current responses
ham1, vel1 = bloch(free, K_SMALL)
ham2, vel2 = bloch(reverse_time(free), K_SMALL)
spin1 = output_operators(vel1, SPIN8, np.zeros((8, 8)))[3:12]
spin2 = output_operators(vel2, SPIN8, np.zeros((8, 8)))[3:12]
inverse = sum(kubo(ham1, vel1, spin1, *SETTINGS))
assert np.allclose(sum(kubo(ham2, spin2, vel2, *SETTINGS)), -inverse.T, atol=1e-10)

# ---------- allowed forms: group average against spans of computed responses ----------
X, Z = np.array([1, 0, 0]), np.array([0, 0, 1])
full_tetragonal = close_group([C4Z, MX, INV])
CASES = {
    "magnetic 4m'm', M||z": (make_group(close_group([C4Z, MX]), same_sign, Z, False), False),
    "magnetic 4/m, M||z": (make_group(close_group([C4Z, INV]), same_sign, Z, False), False),
    "magnetic 4'/mmm', altermagnet n||z":
        (make_group(full_tetragonal, dxy_sign, Z, False), False),
    "magnetic m'mm', altermagnet n||x":
        (make_group(full_tetragonal, dxy_sign, X, False), False),
    "spin group, altermagnet n||z": (make_group(full_tetragonal, dxy_sign, Z, True), True),
    "spin group, 4/m ferromagnet M||z":
        (make_group(close_group([C4Z, INV]), same_sign, Z, True), True),
}
SAMPLES = 12
allowed = {}
print("Allowed forms; constants: group average -> with Onsager; unlisted parts vanish")
for name, (group, conserved) in CASES.items():
    print(f"[{name}] elements used: {len(group)}")
    data = [random_response(random_hoppings(group), K_SMALL) for _ in range(SAMPLES)]
    for kind, eta in product(KINDS, (1, -1)):
        p_group = projector(group, kind, eta)
        assert np.allclose(p_group @ p_group, p_group)
        p = add_onsager(p_group, kind, eta, conserved)
        assert np.allclose(p @ p, p)
        allowed[name, kind, eta] = p
        values = np.array([d[kind, eta] for d in data])
        assert np.max(np.abs(values @ p.T - values)) < 1e-10
        count = int(round(np.trace(p)))
        assert count < SAMPLES
        assert np.linalg.matrix_rank(values, tol=1e-8) == count, (name, kind, eta)
        before = int(round(np.trace(p_group)))
        if before:
            label = "even" if eta == 1 else "odd"
            print(f" {kind} {label} {before}->{count}: {pattern(p, kind) or 'none'}")


# ---------- worked examples, Hartree atomic units ----------
def velocities(hfun, k):
    # central differences respect all lattice operations used here
    h = 1e-4
    return np.array([(hfun(k + h * d) - hfun(k - h * d)) / (2 * h) for d in I3])


A_LAT, T0, TX, TD, J_AM, SOC = 8.0, 0.01, 0.04, 0.02, 0.05, 0.01
AM_SET = (0.01, 0.005, -0.06)            # gamma, kT, mu
SPIN4 = np.array([np.kron(I2, s / 2) for s in PAULI])


def altermagnet(axis, soc):
    h_ex = -J_AM * np.kron(PAULI[2], np.einsum("a,aij->ij", axis, PAULI))

    def hfun(k):
        c, s = np.cos(k / 2).T, np.sin(k / 2).T
        cf, sf = np.cos(k).T, np.sin(k).T
        lam = (s[2] * s[0] * c[1], -s[2] * s[1] * c[0],
               c[0] * c[1] * c[2] * (cf[0] - cf[1]))
        terms = [(-2 * T0 * cf.sum(0), I4), (TX * c[0] * c[1] * c[2], np.kron(PAULI[0], I2)),
                 (TD * sf[0] * sf[1], np.kron(PAULI[2], I2))]
        terms += [(soc * lam[a], np.kron(PAULI[1], PAULI[a])) for a in range(3)]
        return sum(f[:, None, None] * m for f, m in terms) + h_ex
    return hfun, h_ex


def run_altermagnet(axis, soc, n):
    hfun, h_ex = altermagnet(axis, soc)
    k = mesh(n)
    return responses(hfun(k), velocities(hfun, k), SPIN4, h_ex, *AM_SET)


def check_form(result, name):
    for kind, eta in product(KINDS, (1, -1)):
        v = result[kind, eta]
        assert np.max(np.abs(allowed[name, kind, eta] @ v - v)) < 1e-9, (name, kind, eta)


N_FINE, N_COARSE = 28, 22
no_soc = run_altermagnet(Z, 0.0, N_FINE)
soc_z = run_altermagnet(Z, SOC, N_FINE)
soc_x = run_altermagnet(X, SOC, N_FINE)
no_soc_x = run_altermagnet(X, 0.0, N_COARSE)
check_form(no_soc, "spin group, altermagnet n||z")
check_form(soc_z, "magnetic 4'/mmm', altermagnet n||z")
check_form(soc_x, "magnetic m'mm', altermagnet n||x")
assert np.max(np.abs(no_soc_x["charge", -1])) < 1e-9

sigma_xx = no_soc["charge", 1][0] / A_LAT
spin_xy = no_soc["spin", -1].reshape(3, 3, 3)[2, 0, 1] / A_LAT
hall_zx = soc_x["charge", -1].reshape(3, 3)[2, 0] / A_LAT
hall_z = np.max(np.abs(soc_z["charge", -1])) / A_LAT
assert abs(spin_xy) > 1e-6 * sigma_xx and abs(hall_zx) > 1e-6 * sigma_xx

# spin conductivity against separately computed spin channels
hfun, _ = altermagnet(Z, 0.0)
k_fine = mesh(N_FINE)
h_all, v_all = hfun(k_fine), velocities(hfun, k_fine)
channel = []
for first in (0, 1):
    hb, vb = h_all[:, first::2, first::2], v_all[:, :, first::2, first::2]
    channel.append(sum(kubo(hb, -vb, vb, *AM_SET))[0, 1] / A_LAT)
assert np.isclose(spin_xy, -(channel[0] - channel[1]) / 2, atol=1e-10)
assert np.isclose(channel[0], -channel[1], atol=1e-10)

coarse, coarse_x = run_altermagnet(Z, 0.0, N_COARSE), run_altermagnet(X, SOC, N_COARSE)
changes = [abs(coarse["charge", 1][0] / A_LAT / sigma_xx - 1),
           abs(coarse["spin", -1].reshape(3, 3, 3)[2, 0, 1] / A_LAT / spin_xy - 1),
           abs(coarse_x["charge", -1].reshape(3, 3)[2, 0] / A_LAT / hall_zx - 1)]
assert max(changes) < 0.02

T_R, ALPHA, J_R = 0.05, 0.02, 0.02
R_SET = (0.005, 0.005, -0.15)


def run_rashba(m, n=128):
    h_ex = -J_R * m * PAULI[2]

    def hfun(k):
        c, s = np.cos(k).T, np.sin(k).T
        return (-2 * T_R * (c[0] + c[1])[:, None, None] * I2 + h_ex
                + ALPHA * (s[0][:, None, None] * PAULI[1] - s[1][:, None, None] * PAULI[0]))
    k = mesh(n, 2)
    return responses(hfun(k), velocities(hfun, k), PAULI / 2, h_ex, *R_SET)


up, down = run_rashba(1), run_rashba(-1)
check_form(up, "magnetic 4m'm', M||z")
for eta in (1, -1):
    assert np.allclose(down["torque", eta], eta * up["torque", eta], atol=1e-9)
odd_torque = up["torque", -1].reshape(3, 3) * A_LAT
even_torque = up["torque", 1].reshape(3, 3) * A_LAT
assert np.max(np.abs(odd_torque[2])) < 1e-9 and np.max(np.abs(even_torque[2])) < 1e-9

to_si = const.e**2 / (const.hbar * const.physical_constants["Bohr radius"][0])
print(f"Density-matrix check, largest difference: {formula_error:.1e} (model units)")
print(f"Altermagnet: a=c={A_LAT} bohr; t0={T0}, tx={TX}, td={TD}, J={J_AM}, soc={SOC} hartree")
print(f" Gamma={AM_SET[0]}, kT={AM_SET[1]}, mu={AM_SET[2]} hartree; mesh {N_FINE}^3")
print(f" no soc, n||z: sigma_xx = {sigma_xx:.5f} a.u. = {sigma_xx * to_si:.4e} S/m")
print(f" no soc, n||z: spin-up sigma_xy = {channel[0]:.6f} a.u.")
print(f" no soc, n||z: spin-down sigma_xy = {channel[1]:.6f} a.u.")
print(f" no soc, n||z: spin conductivity z,xy = {spin_xy:.6f} a.u.")
print(f" charge-to-spin ratio 2|spin z,xy|/sigma_xx = {2 * abs(spin_xy) / sigma_xx:.4f}")
print(f" soc, n||z: largest odd charge conductivity = {hall_z:.1e} a.u.")
print(f" soc, n||x: odd sigma_zx = {hall_zx:.4e} a.u. = {hall_zx * to_si:.3e} S/m")
print(f" relative changes from mesh {N_COARSE}^3 (sigma_xx, spin, Hall): "
      + ", ".join(f"{c:.1e}" for c in changes))
print(f"Rashba ferromagnet: a={A_LAT} bohr; t={T_R}, alpha={ALPHA}, J={J_R} hartree")
print(f" Gamma={R_SET[0]}, kT={R_SET[1]}, mu={R_SET[2]} hartree; M||+z; mesh 128^2")
print(f" odd torque xx = {odd_torque[0, 0]:.5e}, yy = {odd_torque[1, 1]:.5e} e*bohr per cell")
print(f" even torque xy = {even_torque[0, 1]:.5e}, yx = {even_torque[1, 0]:.5e} e*bohr per cell")
print(f" M||-z: odd xx = {down['torque', -1][0] * A_LAT:.5e}, "
      f"even xy = {down['torque', 1][1] * A_LAT:.5e} e*bohr per cell")
print("OK")
```

Running it gives:

```
Allowed forms; constants: group average -> with Onsager; unlisted parts vanish
[magnetic 4m'm', M||z] elements used: 8
 charge even 2->2: xx=yy, zz
 charge odd 1->1: xy=-yx
 spin even 3->3: xyz=-yxz, xzy=-yzx, zxy=-zyx
 spin odd 4->4: xxz=yyz, xzx=yzy, zxx=zyy, zzz
 torque even 1->1: xy=-yx
 torque odd 2->2: xx=yy, zz
[magnetic 4/m, M||z] elements used: 8
 charge even 3->2: xx=yy, zz
 charge odd 3->1: xy=-yx
 spin even 7->7: xxz=yyz, xyz=-yxz, xzx=yzy, xzy=-yzx, zxx=zyy, zxy=-zyx, zzz
 spin odd 7->7: xxz=yyz, xyz=-yxz, xzx=yzy, xzy=-yzx, zxx=zyy, zxy=-zyx, zzz
[magnetic 4'/mmm', altermagnet n||z] elements used: 16
 charge even 2->2: xx=yy, zz
 charge odd 1->0: none
 spin even 3->3: xyz=-yxz, xzy=-yzx, zxy=-zyx
 spin odd 3->3: xyz=yxz, xzy=yzx, zxy=zyx
[magnetic m'mm', altermagnet n||x] elements used: 8
 charge even 3->3: xx, yy, zz
 charge odd 2->1: xz=-zx
 spin even 6->6: xyz, xzy, yxz, yzx, zxy, zyx
 spin odd 7->7: xxy, xyx, yxx, yyy, yzz, zyz, zzy
[spin group, altermagnet n||z] elements used: 64
 charge even 2->2: xx=yy, zz
 spin odd 1->1: zxy=zyx
[spin group, 4/m ferromagnet M||z] elements used: 32
 charge even 3->2: xx=yy, zz
 spin odd 3->2: zxx=zyy, zzz
Density-matrix check, largest difference: 4.8e-09 (model units)
Altermagnet: a=c=8.0 bohr; t0=0.01, tx=0.04, td=0.02, J=0.05, soc=0.01 hartree
 Gamma=0.01, kT=0.005, mu=-0.06 hartree; mesh 28^3
 no soc, n||z: sigma_xx = 0.11428 a.u. = 5.2566e+05 S/m
 no soc, n||z: spin-up sigma_xy = 0.008138 a.u.
 no soc, n||z: spin-down sigma_xy = -0.008138 a.u.
 no soc, n||z: spin conductivity z,xy = -0.008138 a.u.
 charge-to-spin ratio 2|spin z,xy|/sigma_xx = 0.1424
 soc, n||z: largest odd charge conductivity = 1.4e-17 a.u.
 soc, n||x: odd sigma_zx = -1.3633e-03 a.u. = -6.271e+03 S/m
 relative changes from mesh 22^3 (sigma_xx, spin, Hall): 5.3e-06, 6.9e-05, 1.2e-04
Rashba ferromagnet: a=8.0 bohr; t=0.05, alpha=0.02, J=0.02 hartree
 Gamma=0.005, kT=0.005, mu=-0.15 hartree; M||+z; mesh 128^2
 odd torque xx = -1.40233e+00, yy = -1.40233e+00 e*bohr per cell
 even torque xy = 1.20826e-01, yx = -1.20826e-01 e*bohr per cell
 M||-z: odd xx = 1.40233e+00, even xy = 1.20826e-01 e*bohr per cell
OK
```
